# Weibull Breakdown Fits with Censored Lifetimes and Profile-Likelihood Limits

## Definitions and conventions

A batch of $n$ memory cells is held at constant voltage and temperature. The lifetime of a cell is its time to first breakdown. The lifetimes are taken as independent, with the common survival probability

$$S(t)=\exp[-(t/\eta)^\beta],\qquad \eta>0,\ \beta>0 .$$

The scale $\eta$ is the time by which a fraction $1-e^{-1}\approx63\,\%$ has failed. The shape $\beta$ sets the spread in $\ln t$. The hazard, or failure rate among survivors, is $-d\ln S/dt=(\beta/\eta)(t/\eta)^{\beta-1}$, which rises with time for $\beta>1$.

Each cell is watched until it breaks or until a limit is reached. In the second case its lifetime is right-censored: it is known only to exceed the limit. The recorded time is $t_i$ in both cases, $r$ is the number of failures, and $t_{\max}$ is the largest recorded time. A sum marked "fail" runs over failures and an unmarked sum over all cells. Also,

$$L=\sum_{\rm fail}\ln t_i,\qquad S_k(\beta)=\sum_i t_i^\beta(\ln t_i)^k .$$

Times are in seconds, and logarithms are taken of their numerical values. Atomic units would be unnatural here.

The limits must carry no information about a cell's remaining life. A limit fixed in advance satisfies this. Withdrawing a cell because its leakage has begun to rise does not, and what follows would then be invalid.

The example is a synthetic test of 30 cells, generated with $\beta=1.5$ and $\eta=100$ s. Of these, 24 are watched for 100 s and 6 for 40 s. In the first group 15 fail, at

12.9, 17.3, 23.9, 25.7, 32.9, 37.5, 44.1, 49.3, 65.4, 66.2, 67.6, 74.5, 79.2, 87.3 and 94.2 s.

In the second group one fails, at 11.2 s. Thus $r=16$, with nine cells censored at 100 s and five at 40 s.

## Two naive fits

One might discard the censored cells, or enter their limits as failure times. Neither error is cured by more data. For a dense population with the same generating parameters and the same mix of limits, maximum-likelihood fits give:

| Treatment | $\beta$ | $\eta$ (s) |
|---|---:|---:|
| censoring respected | 1.50 | 100.0 |
| censored cells discarded | 1.90 | 56.2 |
| limits called failures | 2.11 | 71.1 |

The scale is too short, yet the shape is too large, which makes sufficiently early failures look too rare: below a failure probability of about 1.7 % after discarding, and of about 16 % after calling limits failures. At a failure probability of $10^{-6}$ the lifetime is nearly $\eta(10^{-6})^{1/\beta}$. This is 0.010 s for the true parameters, 0.040 s after discarding and 0.10 s after calling limits failures. The naive fits are pessimistic about the typical cell and optimistic, by factors of about 4 and 10, about the early tail.

The remedy is to give each record the probability of what was actually seen.

## The likelihood and the scale

A failure contributes the density $f=-dS/dt$, and a censored cell contributes $S$:

$$\ln f(t)=\ln\beta-\beta\ln\eta+(\beta-1)\ln t-(t/\eta)^\beta,\qquad \ln S(t)=-(t/\eta)^\beta .$$

The last term is common to both, so the log-likelihood is

$$\ell(\beta,\eta)=r\ln\beta-r\beta\ln\eta+(\beta-1)L-\sum_i(t_i/\eta)^\beta .$$

Hold $\beta$ fixed and differentiate with respect to $\ln\eta$. Since $\partial(t/\eta)^\beta/\partial\ln\eta=-\beta(t/\eta)^\beta$,

$$\frac{\partial\ell}{\partial\ln\eta}=-r\beta+\beta\sum_i(t_i/\eta)^\beta=0
\quad\Longrightarrow\quad \eta(\beta)=\left[\frac{S_0(\beta)}{r}\right]^{1/\beta}.$$

The second derivative, $-\beta^2\sum_i(t_i/\eta)^\beta$, is negative, so this is the maximum. The condition $\sum_i(t_i/\eta)^\beta=r$ says that the hazard accumulated by all cells equals the number of failures. For $\beta=1$ it gives $\eta=\sum_i t_i/r$, the total time on test per failure. Censored cells add to the exposure but not to the count.

At this scale $r\beta\ln\eta=r\ln(S_0/r)$ and the final sum in $\ell$ is $r$. The profile likelihood, meaning the likelihood maximized over the other parameter, is therefore

$$\ell_p(\beta)=r\ln\beta-r\ln\frac{S_0(\beta)}{r}+(\beta-1)L-r .$$

## One equation for the shape

Because $dS_0/d\beta=S_1$, we have $\ell_p'(\beta)=r\,g(\beta)$ with

$$g(\beta)=\frac1\beta+\frac Lr-\frac{S_1(\beta)}{S_0(\beta)}=0 .$$

The ratio $S_1/S_0$ is the mean of $\ln t$ over all cells with weights $w_i=t_i^\beta/S_0$. Its derivative follows from $dS_1/d\beta=S_2$:

$$\frac{d}{d\beta}\frac{S_1}{S_0}=\frac{S_2}{S_0}-\left(\frac{S_1}{S_0}\right)^2=\mathrm{Var}_w(\ln t),\qquad
g'(\beta)=-\frac1{\beta^2}-\mathrm{Var}_w(\ln t)<0 .$$

So $g$ has at most one root. As $\beta\to0$, $g\to+\infty$. As $\beta\to\infty$ the weights gather on the largest time and $g\to L/r-\ln t_{\max}$. This limit is negative if at least one failure precedes $t_{\max}$, and then there is exactly one root.

If every failure occurs at $t_{\max}$, then $S_1/S_0\le\ln t_{\max}=L/r$, so $g\geq1/\beta>0$ and the likelihood rises without a finite maximum. With no failures, $\ell=-\sum_i(t_i/\eta)^\beta$ approaches its upper bound of zero as $\eta\to\infty$, and again there is no finite estimate.

The equation also explains the naive errors. Calling limits failures replaces $L/r$ by the mean log time of all cells. In the sample the failures have mean 3.708, while the censored cells have $(9\ln100+5\ln40)/14=4.278$. The replacement raises $g$, and since $g$ decreases with $\beta$, its root moves up. Discarding censored cells instead removes them from $S_1/S_0$. At the fitted shape their weighted mean log time is 4.49, against 4.369 for all cells, so removal lowers $S_1/S_0$, and the root again moves up. These directions depend on the censored times being long in the stated averages; very early withdrawals could alter them.

## A safe solver

Direct powers $t^\beta$ can overflow. With $x_i=\ln(t_i/t_{\max})\leq0$, every $e^{\beta x_i}$ is at most one. The common factor cancels from the weights, and

$$\eta=t_{\max}\left[\frac1r\sum_i e^{\beta x_i}\right]^{1/\beta}.$$

A lower bracket is available without a search. At the root, $1/\beta=S_1/S_0-L/r\leq\ln t_{\max}-L/r$, hence

$$\beta\geq\beta_0=\frac1{\ln t_{\max}-L/r}.$$

Starting at $2\beta_0$, double the trial value until $g\le0$; this gives an upper bracket. Then, starting from $\beta_0$, iterate Newton's rule,

$$\beta_{\rm new}=\beta+\frac{g(\beta)}{1/\beta^2+\mathrm{Var}_w(\ln t)} .$$

After each evaluation the sign of $g$ tells which end of the bracket to replace. If the Newton value leaves the bracket, use the midpoint instead. Stop when the proposed step is negligible relative to $\beta$.

In the example $\beta_0=1/(4.60517-3.70817)=1.1148$. The subsequent values are 1.4184, 1.5078, 1.51306 and 1.51308. At the root the weighted mean is 4.36908, so $1/\beta=4.36908-3.70817=0.66091$ and $\hat\beta=1.513$.

For the scale, the sum of $(t_i/100\,{\rm s})^{1.513}$ is 6.126 from the failures, 9 from the cells censored at 100 s and $5(0.4)^{1.513}=1.250$ from those censored at 40 s. The total is 16.376, and

$$\hat\eta=100\,{\rm s}\,(16.376/16)^{1/1.513}=101.5\ {\rm s}.$$

## What the curvature says, and where it misleads

Let $\delta$ be the displacement of $(\beta,\ln\eta)$ from the maximum, and let $J$ be minus the matrix of second derivatives of $\ell$ there. To second order, $\ell=\ell_{\max}-\tfrac12\delta^TJ\delta$. Maximizing over the second component gives $\delta_2=-J_{12}\delta_1/J_{22}$, and substitution leaves

$$\ell_p=\ell_{\max}-\frac12\left(J_{11}-\frac{J_{12}^2}{J_{22}}\right)\delta_1^2
=\ell_{\max}-\frac{\delta_1^2}{2(J^{-1})_{11}} .$$

Let $P$ be the probability (or density) of one cell's record. Summed or integrated over all possible records, $P$ gives one for any parameters $\theta_j$. Differentiating this once gives $\langle\partial_j\ln P\rangle=0$, and differentiating again gives $\langle\partial_j\ln P\,\partial_k\ln P\rangle=-\langle\partial_j\partial_k\ln P\rangle$, with averages taken at the true parameters. For many independent cells, the gradient of $\ell$ there is therefore a sum of zero-mean terms. Its covariance is the expected $J$, and it tends to a normal distribution. The estimation error is $J^{-1}$ times this gradient to leading order, so its covariance is $J^{-1}$. The curvature of the profile therefore supplies the standard error:

$$\mathrm{se}(\hat\beta)=\left[r\left(\frac1{\hat\beta^2}+\mathrm{Var}_w(\ln t)\right)\right]^{-1/2}.$$

Two limits show what the censored cells contribute. If few cells fail and all others are censored at the same $t_{\max}$, nearly all weight lies at that time and $\mathrm{Var}_w\to0$. Then $\hat\beta\to\beta_0$ and $\mathrm{se}/\hat\beta\to1/\sqrt r$: the number of failures, not of cells, controls the relative error.

Without censoring, $z=(t/\eta)^\beta$ has density $e^{-z}$. The weights are proportional to $z$, so the weighted density is $ze^{-z}$. Its moments $\langle z^s\rangle=\Gamma(2+s)$ give $\mathrm{Var}(\ln z)=d^2\ln\Gamma(2+s)/ds^2|_{s=0}=\pi^2/6-1$. Hence $\beta^2\mathrm{Var}_w=\pi^2/6-1$ and $\mathrm{se}/\beta=\sqrt6/(\pi\sqrt n)\approx0.78/\sqrt n$ for large $n$.

For the sample, $\mathrm{se}=0.328$, which is 22 % of $\hat\beta$; the bound $1/\sqrt{16}$ is 25 %. The symmetric 95 % interval is $1.513\pm1.96(0.328)$, or 0.87 to 2.16.

The difficulty appears for an early quantile. Let $q$ be the time at which a fraction $p$ has failed, and put $a=-\ln(1-p)$. Then $(q/\eta)^\beta=a$, so

$$\ln q=\ln\eta+\frac{\ln a}{\beta}.$$

For $p=0.01$, $\ln a=-4.600$ and $\hat q=101.5\,e^{-4.600/1.513}=4.86$ s. The sensitivity to shape is $\partial\ln q/\partial\beta=-\ln a/\beta^2=2.01$, so the shape error at fixed scale would give $2.01\times0.328=0.66$ in $\ln q$. The error of $\ln\eta$ is 0.17 and is anticorrelated with that of the shape (correlation $-0.31$), which brings the total to 0.63. A symmetric interval in $q$, including the errors of both parameters and their correlation, runs from $-1.1$ to 10.8 s. A negative lifetime is impossible. A quadratic approximation in $q$ has been used over a range where it is not valid.

## Profile limits for the shape

Instead of extending the parabola, use the likelihood itself. Define the deviance

$$D(\beta)=2[\ell_p(\hat\beta)-\ell_p(\beta)].$$

In the quadratic regime, at the true $\beta$, $D$ is the square of a standard normal variable. Its 95 % point is $c=1.96^2=3.84$, and the confidence set is $D(\beta)\leq c$.

This set is a finite interval. Since $\ell_p'=rg$, the deviance falls up to $\hat\beta$ and rises beyond it. As $\beta\to0$, $r\ln\beta$ drives $\ell_p$ to $-\infty$. For large $\beta$, $S_0\geq t_{\max}^\beta$ gives

$$\ell_p\leq r\ln\beta-\beta r\left(\ln t_{\max}-\frac Lr\right)+{\rm constant}\to-\infty .$$

There is one crossing on each side, found by moving outward to a bracket and solving for the root. The result is $0.95\leq\beta\leq2.24$. At these ends the eliminated scale is 121 s and 95 s: a smaller shape is accommodated by a larger scale. The data do not exclude $\beta=1$, a constant hazard, at this level.

## Profile limits for a lifetime

For a chosen $q$, put $\eta^\beta=q^\beta/a$ into $\ell$. Then $-r\beta\ln\eta=-r\beta\ln q+r\ln a$ and $(t/\eta)^\beta=a(t/q)^\beta$. With $y_i=\ln(t_i/q)$, the derivative with respect to $\beta$ at fixed $q$ must vanish:

$$\frac r\beta+\sum_{\rm fail}y_i-a\sum_i y_i e^{\beta y_i}=0 .$$

The left side has derivative $-r/\beta^2-a\sum_i y_i^2e^{\beta y_i}<0$. It tends to $+\infty$ as $\beta\to0$. At large $\beta$ it tends to $-\infty$ if $t_{\max}>q$. If $t_{\max}\leq q$, it tends to $\sum_{\rm fail}y_i$, which is negative under the existence condition. Thus there is one root. Inserting it in $\ell$ gives the profile for $q$, and the limits again lie where twice the drop in log-likelihood is 3.84. Setting $a=1$ gives the scale.

To see that these limits enclose one finite interval, use $\kappa=\beta\ln\eta$:

$$\ell=r\ln\beta-r\kappa+(\beta-1)L-\sum_i e^{\beta\ln t_i-\kappa}.$$

For a displacement $(u,v)$ in $(\beta,\kappa)$ its second variation is

$$-\frac{ru^2}{\beta^2}-\sum_i e^{\beta\ln t_i-\kappa}(u\ln t_i-v)^2 ,$$

which vanishes only for $u=v=0$. So $\ell$ is strictly concave, and the region within a given drop from its maximum is convex. It is bounded, because a concave function that has fallen by some amount on a small circle around its maximum continues to fall at least linearly outside. It stays away from $\beta=0$, where $\ell_p\to-\infty$. On this closed, connected region the continuous function $\ln q=(\kappa+\ln a)/\beta$ takes a finite interval of values.

The limits are 75 to 159 s for the scale and 0.90 to 12.6 s for the 1 % lifetime. The latter lie a factor of 5.4 below and 2.6 above the estimate. They do not depend on whether $q$ or $\ln q$ is used, since fixing either fixes the same set of models.

The 3.84 threshold still rests on a large-sample argument. In 20,000 simulated repetitions of the 30-cell experiment, the intervals covered the true shape in 94.9 % of cases and the true 1 % lifetime in 94.8 %. The sampling error is about 0.15 percentage points, too large to resolve a departure from 95 %; with 100,000 repetitions both coverages come out about 0.3 points short of 95 %, a small but real shortfall. The misses are unequal: the lower limit of the 1 % lifetime lies above the true value in about 3.3 % of cases and the upper limit below it in about 2.0 %, against 2.5 % each nominally, so the lower limit is somewhat optimistic. The symmetric shape interval covered 95.4 %; its total coverage was not poor here, despite its different end points. The symmetric interval for the 1 % lifetime covers only about 92 %. The mean fitted shape was about 6 % above the true one, a small-sample bias that a profile interval does not remove from the point estimate. These figures apply to this censoring plan and generating shape, with the Weibull model true.

## Beside a real TiO2 cell

The synthetic example can be set beside the forming of 10 nm TiO2 resistive-memory cells at 2 V, or 2 MV/cm, and 358 K. The lifetimes and the following inputs are rough assumptions, not measurements; leakage and field acceleration in particular depend strongly on the film. Real cells break the assumption of a common $\eta$. With lifetime falling as $e^{-\gamma E}$ and $\gamma=15$ cm/MV, a 1 % thickness spread changes $\ln\eta$ by $15\times2\times0.01=0.30$. An activation energy of 0.7 eV gives 0.063 for a 1 K spread. Leakage of 10 µA at 2 V releases $2\times10^{-5}$ W, which with a thermal resistance of $10^5$ K/W heats a cell by 2 K. This lumped estimate leaves out local heating at an incipient filament. It shortens all lives by 12 %, which the fitted scale absorbs, and a 30 % leakage spread adds 0.038. Combined as independent, these spreads total 0.31 and lower the dense-population shape from 1.50 to about 1.43; the fitted 1 % lifetime is then 7 % below the actual one. A 1 % spread is only 0.1 nm, less than an atomic layer. With 2 % the shape is 1.28 and the fitted 1 % lifetime 23 % too low; with 3 % they are 1.10 and 39 % too low. Reading every 0.1 s changes the shape by only 0.2 %.

A weak subpopulation distorts the early tail more, and in the optimistic direction, although in the following case it lowers the fitted shape no more than a 2 % thickness spread does. If 2 % of cells have a scale 100 times shorter, the fitted shape is 1.28 and the fitted 1 % lifetime 2.8 s, whereas the actual one is 0.74 s. A batch of 30 contains no such cell with probability $0.98^{30}=55\,\%$. The confidence limits describe sampling error within one Weibull population; they cannot warn of a second population that the batch did not sample. Using them for an early-failure specification therefore requires separate evidence, from more cells or larger total area, that weak cells are rare enough at the specified failure probability. The numerical output below gives the remaining digits.

## Values computed for the example and the checks

```
Generating shape 1.50; scale 100.0 s
Cells 30; failures 16; censored 14
Watch limit 100 s: cells 24, failures 15; failure times (s):
  12.9 17.3 23.9 25.7 32.9 37.5 44.1 49.3 65.4 66.2
  67.6 74.5 79.2 87.3 94.2
Watch limit 40 s: cells 6, failures 1; failure times (s):
  11.2
Shape iterates: 1.114831 1.418390 1.507797 1.513060 1.513076 1.513076
Mean ln(t/s), failures 3.708173; weighted all 4.369079
Inverse fitted shape 0.660905
Chi-square 95% threshold 3.8415
Maximum log likelihood (times in s) -90.79119
Shape 1.5131; 95% profile 0.9498 to 2.2382
Scale 101.54 s; 95% profile 75.22 to 159.08 s
1% lifetime 4.856 s; 95% profile 0.903 to 12.602 s
At shape 0.9498: eliminated scale 121.23 s; deviance 3.8415
At shape 1.5131: eliminated scale 101.54 s; deviance 0.0000
At shape 2.2382: eliminated scale 94.96 s; deviance 3.8415
Shape standard error 0.3276; normal 95% limits 0.8710 to 2.1551
1% lifetime normal 95% limits -1.102 to 10.814 s
Simulated experiments: 20000 with 30 cells; 4000 with 300 cells
30-cell profile coverage: shape 94.87%; 1% lifetime 94.80%
300-cell profile coverage: shape 94.53%; 1% lifetime 94.70%
30-cell normal-interval shape coverage 95.42%
30-cell mean fitted shape / true shape 1.0565
30-cell simulated 95% deviance: shape 3.886; 1% lifetime 3.915
Dense population, correct fit: shape 1.5000; scale 100.00 s
Censored cells discarded: shape 1.9028; scale 56.24 s
Censored cells called failures: shape 2.1106; scale 71.14 s
Rough TiO2 case: 10 nm, 2.0 V, 2.0 MV/cm, 358 K
Assumed field factor 15 cm/MV; activation 0.7 eV
Assumed spreads: thickness 1%; temperature 1 K; leakage 30%
Assumed leakage 10 uA; thermal resistance 100000 K/W; heating 2.00 K
Log-life spreads: thickness 0.3000; temperature 0.0634; heating 0.0380; all 0.3090
Common lifetime factor from heating 0.8809
Cell spread: fitted shape 1.4350, scale 99.83 s; 1% life fitted 4.046, actual 4.344 s
Reading every 0.1 s: fitted shape 1.5032, scale 99.98 s; 1% life fitted 4.687, actual 4.700 s
2% weak cells, scale/100: fitted shape 1.2837, scale 101.45 s; 1% life fitted 2.818, actual 0.738 s
```
